**Confinement masses and level order in a (110) silicon film**

For longitudinal and transverse valley masses `ml` and `mt`, the confinement mass is `2 ml mt/(ml + mt)` for four valleys and `mt` for two, or 0.315 and 0.19 with the rough silicon inputs. The program asserts the hard-wall ground levels and in-plane masses against a diagonalization that keeps the mixed kinetic terms. It asserts that the first four fourfold levels lie below their twofold partners in a uniform field and in ten irregular potentials. Further assertions compare the oxide-barrier levels with a grid solution and the subband densities with a sum over wave vectors. Bulk bands from a local empirical pseudopotential confirm the projection of the inverse masses to 1%, and the band-coupling formula is asserted within a factor of two. For a 5 nm film the output shows a splitting of 31.4 meV with hard walls, and a rough estimate of 14 meV once oxide penetration and band warping are included. This estimate depends on the assumed matching at the oxide and on an assumed scaling of the band correction. In the pseudopotential estimate the order of the first levels is reversed at 2.5 nm.

## Numerical verification

```python
# Result under test: in a (110) silicon film the confinement mass is
#   m4 = 2 ml mt / (ml + mt)  for the four valleys along +-x, +-y,
#   m2 = mt                   for the two valleys along +-z,
# and every level of the fourfold ladder lies below the twofold level of the
# same number, for parabolic valleys in a common potential.
# ml, mt: longitudinal and transverse valley masses (free-electron masses).
# L: film thickness (nm). Energies in eV inside the program, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

HB2 = const.hbar**2 / const.m_e / const.e * 1e18      # hbar^2/m0, eV nm^2
ml, mt = 0.92, 0.19                                 # rough silicon masses
L, T = 5.0, 300.0
kT = const.k * T / const.e
density = 5e12 * 1e-14                              # electrons per nm^2

# Derived formulas
m4 = 2 * ml * mt / (ml + mt)
m2 = mt
E4 = HB2 * np.pi**2 / (2 * m4 * L**2)
E2 = HB2 * np.pi**2 / (2 * m2 * L**2)
plane4 = (mt, (ml + mt) / 2)                        # along [001], [1-10]
plane2 = (ml, mt)
md4, md2 = np.sqrt(np.prod(plane4)), np.sqrt(np.prod(plane2))

# Full film Hamiltonian, mixed terms included, in a basis of sine functions
frame = np.array([[1, 1, 0], [0, 0, np.sqrt(2)], [1, -1, 0]]) / np.sqrt(2)
nb = 80
j = np.arange(1, nb + 1)
row, col = np.meshgrid(j, j, indexing="ij")
odd = (row + col) % 2 == 1
deriv = np.zeros((nb, nb))
deriv[odd] = 4 * row[odd] * col[odd] / (L * (row[odd]**2 - col[odd]**2))


def film_ground(axis, k_plane):
    mass = mt * np.eye(3)
    mass[axis, axis] = ml
    w = frame @ np.linalg.inv(mass) @ frame.T
    k = np.array(k_plane)
    h = w[0, 0] * np.diag((j * np.pi / L)**2).astype(complex)
    h += 2 * (w[0, 1:] @ k) * (-1j * deriv)
    h += (k @ w[1:, 1:] @ k) * np.eye(nb)
    return np.linalg.eigvalsh(HB2 / 2 * h)[0]


for axis, bottom, masses in ((0, E4, plane4), (1, E4, plane4), (2, E2, plane2)):
    for k_plane in ((0.0, 0.0), (0.4, 0.0), (0.0, 0.5), (0.3, -0.5)):
        formula = bottom + HB2 / 2 * sum(k**2 / m for k, m in zip(k_plane, masses))
        assert abs(film_ground(axis, k_plane) / formula - 1) < 1e-4


# Levels on a grid; inverse mass is given at the midpoints between nodes
def grid_levels(inv_mass, potential, step, count):
    diagonal = HB2 / 2 * (inv_mass[:-1] + inv_mass[1:]) / step**2 + potential
    off = -HB2 / 2 * inv_mass[1:-1] / step**2
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, count - 1))


cells = 1000
step = L / cells
z = step * np.arange(1, cells)


def film_levels(m, potential, count=4):
    return grid_levels(np.full(cells, 1 / m), potential, step, count)


assert np.allclose(film_levels(m4, 0 * z), E4 * np.arange(1, 5)**2, rtol=1e-4)
rng = np.random.default_rng(4)
for trial in range(10):
    rough = sum(rng.normal(0, 0.2) * np.cos(p * np.pi * z / L) for p in range(1, 7))
    assert np.all(film_levels(m4, rough) < film_levels(m2, rough))
field = 0.3                                         # MV/cm; 1 MV/cm = 0.1 V/nm
F4 = film_levels(m4, 0.1 * field * z)
F2 = film_levels(m2, 0.1 * field * z)
assert np.all(F4 < F2)

# Finite oxide barrier: matching equation against the grid
barrier, m_ox = 3.1, 0.5                            # rough values


def matched_level(m, hard_wall):
    def mismatch(E):
        k = np.sqrt(2 * m * E / HB2)
        kappa = np.sqrt(2 * m_ox * (barrier - E) / HB2)
        return k * np.tan(k * L / 2) / m - kappa / m_ox
    return brentq(mismatch, 1e-6, hard_wall * (1 - 1e-9))


B4, B2 = matched_level(m4, E4), matched_level(m2, E2)
h_ox, pad = 0.01, 200
film_cells = round(L / h_ox)
total = film_cells + 2 * pad
node, cell = np.arange(1, total), np.arange(total)
V_ox = np.where((node < pad) | (node > pad + film_cells), barrier, 0.0)
V_ox[(node == pad) | (node == pad + film_cells)] = barrier / 2
in_film = (cell >= pad) & (cell < pad + film_cells)
for m, level in ((m4, B4), (m2, B2)):
    inv_mass = np.where(in_film, 1 / m, 1 / m_ox)
    assert abs(grid_levels(inv_mass, V_ox, h_ox, 1)[0] / level - 1) < 3e-3
assert B4 < B2


# Occupation of the lowest subband of each ladder
def filling(valleys, md, E, fermi):
    return valleys * md * kT / (np.pi * HB2) * np.log1p(np.exp((fermi - E) / kT))


def fermi_and_share(a, b):
    fermi = brentq(lambda f: filling(4, md4, a, f) + filling(2, md2, b, f)
                   - density, -1, 1)
    return fermi, filling(2, md2, b, fermi) / density


fermi, share = fermi_and_share(E4, E2)
weights = np.array([4 * md4, 2 * md2 * np.exp(-(E2 - E4) / kT)])
share_boltzmann = weights[1] / weights.sum()
k = np.linspace(-4, 4, 501)
ku, kv = np.meshgrid(k, k)
for g, E, masses, md in ((4, E4, plane4, md4), (2, E2, plane2, md2)):
    energy = E + HB2 / 2 * (ku**2 / masses[0] + kv**2 / masses[1])
    occupied = 1 / (np.exp((energy - fermi) / kT) + 1)
    k_sum = 2 * g * occupied.sum() * (k[1] - k[0])**2 / (2 * np.pi)**2
    assert abs(k_sum / filling(g, md, E, fermi) - 1) < 1e-4

# Bulk silicon bands from a local empirical pseudopotential.
# Wave vectors in 2 pi/a; plane waves are centred on the X point (0,0,1).
# A valley along z is used throughout: film normal (1,1,0) gives the twofold
# case, film normal (0,1,1) the fourfold case, by cubic symmetry.
a = 0.543
K = HB2 * (2 * np.pi / a)**2
rydberg = const.value("Rydberg constant times hc in eV")
form = {3: -0.21 * rydberg, 8: 0.04 * rydberg, 11: 0.08 * rydberg}
r = range(-7, 8)
G = np.array([(p, q, s) for p in r for q in r for s in r
              if p % 2 == q % 2 == s % 2 and p*p + q*q + (s + 1)**2 <= 26])
diff = G[:, None, :] - G[None, :, :]
square = (diff**2).sum(axis=2)
V_G = np.zeros(square.shape)
for size, value in form.items():
    V_G[square == size] = value
V_G *= np.cos(np.pi / 4 * diff.sum(axis=2))


def bands(kvec):
    h = V_G.copy()
    h[np.diag_indices(len(G))] += K / 2 * ((G + np.asarray(kvec))**2).sum(axis=1)
    return eigh(h, eigvals_only=True, subset_by_index=[4, 5])


valley = minimize_scalar(lambda s: bands((0, 0, s))[0], bounds=(0.7, 0.97),
                         method="bounded", options={"xatol": 1e-7})
k0, edge = valley.x, valley.fun
assert 0.75 < k0 < 0.95


def inverse_mass(direction, d=0.005):
    u = np.array(direction) / np.linalg.norm(direction)
    centre = np.array([0, 0, k0])
    ends = bands(centre + d * u)[0] + bands(centre - d * u)[0]
    return (ends - 2 * bands(centre)[0]) / (d**2 * K)


inv_l, inv_t = inverse_mass((0, 0, 1)), inverse_mass((1, 0, 0))
inv_4, inv_2 = inverse_mass((0, 1, 1)), inverse_mass((1, 1, 0))
assert abs(inv_4 / ((inv_l + inv_t) / 2) - 1) < 0.01
assert abs(inv_2 / inv_t - 1) < 0.01
assert inv_4 < inv_2


def twofold_band(q, direction=(1, 1, 0)):
    u = q * np.array(direction) / np.linalg.norm(direction)
    best = minimize_scalar(lambda s: bands((u[0], u[1], s))[0], bounds=(0.7, 1.0),
                           method="bounded", options={"xatol": 1e-5})
    return best.fun - edge


normal = np.array([0, 1, 1]) / np.sqrt(2)
lateral = np.array([0, -1, 1]) / np.sqrt(2)


def fourfold_band(q):
    # a standing wave joins two equal-energy states 2q apart along the normal
    c0 = k0 / np.sqrt(2)

    def at_lateral(p):
        def E(c):
            return bands(c * normal + p * lateral)[0]
        c = brentq(lambda x: E(x + q) - E(x - q), c0 - 0.08, c0 + 0.08, xtol=1e-6)
        return (E(c + q) + E(c - q)) / 2
    best = minimize_scalar(at_lateral, bounds=(c0 - 0.03, c0 + 0.03),
                           method="bounded", options={"xatol": 1e-4})
    return best.fun - edge


film_bands = {}
for width in (5.0, 4.0, 3.0, 2.5):
    q = a / (2 * width)
    film_bands[width] = (fourfold_band(q), twofold_band(q),
                         K * q**2 / 2 * (inv_2 - inv_4))
W4, W2, parabolic_split = film_bands[L]
assert W4 < W2

# Warping: the coupling of the two lowest conduction bands near X
d = 0.05
pair = bands((d / np.sqrt(2), d / np.sqrt(2), 1))
inv_M = (pair[1] - pair[0]) / (K * d**2)
two_bands = bands((0, 0, k0))
gap = two_bands[1] - two_bands[0]
q = a / (2 * L)
warp_bands = twofold_band(q, (1, 0, 0)) - W2
warp_formula = (K * q**2 / 2 * inv_M)**2 / gap
# leading coupling only, so agreement is asked for within a factor of two
assert 0.5 < warp_bands / warp_formula < 2

# Penetration and warping together, a rough estimate: the band correction is
# assumed to scale as energy^2
band_loss = parabolic_split - (W2 - W4)
both_split = B2 - B4 - band_loss * (B2 / E2)**2
assert both_split > 0
share_both = fermi_and_share(B4, B4 + both_split)[1]


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}")


show("longitudinal mass (rough input)", ml, "m0", 2)
show("transverse mass (rough input)", mt, "m0", 2)
show("fourfold confinement mass", m4, "m0", 4)
show("twofold confinement mass", m2, "m0", 4)
show("wrong projection of mass tensor, fourfold", (ml + mt) / 2, "m0", 3)
show("fourfold in-plane mass along [001]", plane4[0], "m0", 3)
show("fourfold in-plane mass along [1-10]", plane4[1], "m0", 3)
show("twofold in-plane mass along [001]", plane2[0], "m0", 3)
show("twofold in-plane mass along [1-10]", plane2[1], "m0", 3)
show("fourfold density-of-states mass per valley", md4, "m0", 3)
show("twofold density-of-states mass per valley", md2, "m0", 3)
show("hbar^2/m0", HB2, "eV nm^2", 5)
show("film thickness", L, "nm")
show("temperature", T, "K", 0)
show("thermal energy kT", 1e3 * kT, "meV", 2)
print(f"electron sheet density: {density * 1e14:.1e} cm^-2")
show("hard walls, fourfold level 1", 1e3 * E4, "meV")
show("hard walls, twofold level 1", 1e3 * E2, "meV")
show("hard walls, splitting of first levels", 1e3 * (E2 - E4), "meV")
show("hard walls, fourfold level 2", 4e3 * E4, "meV")
show("hard walls, twofold level 2", 4e3 * E2, "meV")
show("Boltzmann factor, fourfold level 2 over 1", np.exp(-3 * E4 / kT), "", 4)
show("Fermi level from bulk band edge", 1e3 * fermi, "meV")
show("twofold share, Fermi statistics", 100 * share, "%")
show("twofold share, Boltzmann statistics", 100 * share_boltzmann, "%")
show("field for tilted film", field, "MV/cm")
show("tilted film, fourfold level 1", 1e3 * F4[0], "meV")
show("tilted film, twofold level 1", 1e3 * F2[0], "meV")
show("tilted film, splitting", 1e3 * (F2[0] - F4[0]), "meV")
show("oxide barrier (rough input)", barrier, "eV")
show("oxide mass (rough input)", m_ox, "m0")
show("oxide walls, fourfold level 1", 1e3 * B4, "meV")
show("oxide walls, twofold level 1", 1e3 * B2, "meV")
show("oxide walls, splitting", 1e3 * (B2 - B4), "meV")
show("pseudopotential valley position", k0, "2pi/a", 3)
show("pseudopotential longitudinal mass", 1 / inv_l, "m0", 3)
show("pseudopotential transverse mass", 1 / inv_t, "m0", 3)
show("pseudopotential fourfold confinement mass", 1 / inv_4, "m0", 3)
show("pseudopotential twofold confinement mass", 1 / inv_2, "m0", 3)
show("band-coupling mass M", 1 / inv_M, "m0", 3)
show("band separation at the valley", gap, "eV", 3)
show("warping energy at 5 nm, full bands", 1e3 * warp_bands, "meV")
show("warping energy at 5 nm, coupling formula", 1e3 * warp_formula, "meV")
for width, (low, high, plain) in film_bands.items():
    print(f"{width:.1f} nm, band levels fourfold, twofold: "
          f"{1e3 * low:.1f}, {1e3 * high:.1f} meV")
    print(f"{width:.1f} nm, splitting full bands, parabolic: "
          f"{1e3 * (high - low):.1f}, {1e3 * plain:.1f} meV")
show("oxide walls and bands together, splitting", 1e3 * both_split, "meV")
show("oxide walls and bands together, twofold share", 100 * share_both, "%")
print("tests ok")
```

Output:

```
longitudinal mass (rough input): 0.92 m0
transverse mass (rough input): 0.19 m0
fourfold confinement mass: 0.3150 m0
twofold confinement mass: 0.1900 m0
wrong projection of mass tensor, fourfold: 0.555 m0
fourfold in-plane mass along [001]: 0.190 m0
fourfold in-plane mass along [1-10]: 0.555 m0
twofold in-plane mass along [001]: 0.920 m0
twofold in-plane mass along [1-10]: 0.190 m0
fourfold density-of-states mass per valley: 0.325 m0
twofold density-of-states mass per valley: 0.418 m0
hbar^2/m0: 0.07620 eV nm^2
film thickness: 5.0 nm
temperature: 300 K
thermal energy kT: 25.85 meV
electron sheet density: 5.0e+12 cm^-2
hard walls, fourfold level 1: 47.8 meV
hard walls, twofold level 1: 79.2 meV
hard walls, splitting of first levels: 31.4 meV
hard walls, fourfold level 2: 191.0 meV
hard walls, twofold level 2: 316.7 meV
Boltzmann factor, fourfold level 2 over 1: 0.0039 
Fermi level from bulk band edge: 20.0 meV
twofold share, Fermi statistics: 17.5 %
twofold share, Boltzmann statistics: 16.0 %
field for tilted film: 0.3 MV/cm
tilted film, fourfold level 1: 117.7 meV
tilted film, twofold level 1: 151.1 meV
tilted film, splitting: 33.4 meV
oxide barrier (rough input): 3.1 eV
oxide mass (rough input): 0.5 m0
oxide walls, fourfold level 1: 39.5 meV
oxide walls, twofold level 1: 58.4 meV
oxide walls, splitting: 18.9 meV
pseudopotential valley position: 0.854 2pi/a
pseudopotential longitudinal mass: 0.873 m0
pseudopotential transverse mass: 0.184 m0
pseudopotential fourfold confinement mass: 0.304 m0
pseudopotential twofold confinement mass: 0.185 m0
band-coupling mass M: 0.245 m0
band separation at the valley: 0.526 eV
warping energy at 5 nm, full bands: 8.0 meV
warping energy at 5 nm, coupling formula: 7.2 meV
5.0 nm, band levels fourfold, twofold: 49.1, 72.4 meV
5.0 nm, splitting full bands, parabolic: 23.3, 32.1 meV
4.0 nm, band levels fourfold, twofold: 76.4, 105.1 meV
4.0 nm, splitting full bands, parabolic: 28.7, 50.2 meV
3.0 nm, band levels fourfold, twofold: 134.7, 156.1 meV
3.0 nm, splitting full bands, parabolic: 21.3, 89.2 meV
2.5 nm, band levels fourfold, twofold: 192.6, 179.9 meV
2.5 nm, splitting full bands, parabolic: -12.7, 128.4 meV
oxide walls and bands together, splitting: 14.1 meV
oxide walls and bands together, twofold share: 28.2 %
tests ok
```
